**Equilibrium strain of a film relaxed by misfit dislocations**

For isolated-line energies, the residual strain above the critical thickness is C[ln(h/b)+1]/h, independent of misfit. Here h is the film thickness, b the Burgers vector length, and C a length set by the Poisson ratio and the dislocation geometry. The program asserts this law, the critical thickness and the thick-film limit with interactions against numerical minimization of the total energy. It also asserts the harmonic energies against a finite-element calculation, and the closed array sums against direct sums of pair energies. For 100 nm of In0.2Ga0.8As on GaAs, with rough typical constants and 60° dislocations that do not combine into edge dislocations, the output gives a strain of 0.158 % and a spacing of 15.9 nm for isolated lines. Interactions within the arrays lower these to 0.049 % and 14.7 nm if the lines are evenly spaced, with uniform edge parts and alternating screw parts. This arrangement is an assumption, not the one of lowest energy, and other sign patterns give strains from 0.042 to 0.12 %. In the assumed arrays the logarithm stops growing once the film is much thicker than the spacing, so the strain falls nearly as 1/h. With random signs of the normal edge and screw parts, the logarithm keeps growing. The interacting strain also depends on misfit: at 100 nm it falls from 0.067 to 0.039 % as the misfit rises from 0.7 to 2.1 %. The remaining lines size the effects of core energy, elastic anisotropy, thermal mismatch and slow glide.

## Numerical check

```python
"""Equilibrium strain of a misfitting film relaxed by dislocation arrays.

Result under test, isolated-line energy, film thicker than critical:
    strain = C*(ln(h/b) + 1)/h,
    C = b^2*(1 - nu*cos(beta)^2)/(8*pi*(1 + nu)*bx), independent of misfit.
With interactions inside each array the logarithm saturates when h >> S,
for evenly spaced lines with uniform bx and bz and alternating bs.
h: film thickness, S: dislocation spacing, b: Burgers vector length,
bx, bz, bs: its in-plane edge, normal edge and screw parts,
beta: angle between b and the line, nu: Poisson ratio, mu: shear modulus.
Lengths in nm, moduli in GPa, so that GPa*nm = J/m^2.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import spsolve
from scipy.special import lambertw

# ---------- rough typical material data ----------
a_sub, a_inas = 0.5653, 0.6058
c11, c12, c44 = 119.0, 54.0, 59.0
indium, thickness = 0.20, 100.0
growth_T, room_T = 800.0, 300.0
alpha_gaas, alpha_inas = 5.7e-6, 4.5e-6
glide_barrier = 1.5

# Voigt average gives the isotropic solid
mu = (c11 - c12 + 3*c44)/5
lam = (c11 + 4*c12 - 2*c44)/5
nu = lam/(2*(lam + mu))
M = 2*mu*(1 + nu)/(1 - nu)
K = mu/(4*np.pi*(1 - nu))

# 60-degree dislocation from its lattice vectors
burgers = a_sub/2*np.array([1.0, 0.0, 1.0])
line = np.array([1.0, -1.0, 0.0])/np.sqrt(2)
across = np.array([1.0, 1.0, 0.0])/np.sqrt(2)
b = np.linalg.norm(burgers)
bs, bx, bz = abs(burgers @ line), abs(burgers @ across), burgers[2]
cos_beta = bs/b
mix = 1 - nu*cos_beta**2
C = b**2*mix/(8*np.pi*(1 + nu)*bx)


def film_lattice(x):
    return a_sub + x*(a_inas - a_sub)


def misfit(x):
    return 1 - a_sub/film_lattice(x)


# ---------- biaxial modulus from Hooke's law ----------
def biaxial_energy(d11, d12):
    """Energy density for unit equal in-plane strains, normal strain relaxed."""
    def density(ez):
        return 0.5*(d11*(2 + ez**2) + 2*d12*(1 + 2*ez))
    return minimize_scalar(density).fun


assert abs(biaxial_energy(lam + 2*mu, lam)/M - 1) < 1e-8
M_cubic = biaxial_energy(c11, c12)


# ---------- harmonic kernels against finite elements ----------
def kernel(kind, q):
    poly = {"x": 1 - 2*q + 2*q*q, "z": 1 + 2*q + 2*q*q, "s": 1.0}[kind]
    return 1 - np.exp(-2*q)*poly


def finite_element_energy(kind, k, h=1.0, per_layer=300):
    """Minimum of the integral of strain*C*strain for a unit harmonic cut."""
    dz = h/per_layer
    n = int(np.ceil((h + 12/k)/dz))
    avg = sparse.diags([0.5, 0.5], [0, 1], shape=(n, n + 1))
    dif = sparse.diags([-1/dz, 1/dz], [0, 1], shape=(n, n + 1))
    layer = (np.arange(n) < per_layer).astype(float)
    zero = np.zeros(n)
    eye = sparse.identity(n)
    if kind == "s":
        B = sparse.bmat([[k*avg], [dif]])
        stiff = mu*sparse.identity(2*n)
        cut = np.concatenate([layer, zero])
    else:
        B = sparse.bmat([[k*avg, None], [None, dif], [dif, -k*avg]])
        stiff = sparse.bmat([[(lam + 2*mu)*eye, lam*eye, None],
                             [lam*eye, (lam + 2*mu)*eye, None],
                             [None, None, mu*eye]])
        parts = [layer, zero, zero] if kind == "x" else [zero, zero, layer]
        cut = np.concatenate(parts)
    u = spsolve((B.T @ stiff @ B).tocsc(), B.T @ (stiff @ cut))
    strain = B @ u - cut
    return dz*strain @ (stiff @ strain)


kernel_error = 0.0
for kind in "xzs":
    modulus = mu/2 if kind == "s" else mu/(2*(1 - nu))
    for q in (0.5, 1.0, 2.5):
        ratio = finite_element_energy(kind, q)/(modulus/q*kernel(kind, q))
        kernel_error = max(kernel_error, abs(ratio - 1))
    # doubling the depth of an isolated line must add ln 2
    growth = quad(lambda k: (kernel(kind, 2*k) - kernel(kind, k))/k,
                  1e-8, 40, limit=200)[0]
    assert abs(growth - np.log(2)) < 1e-6
assert kernel_error < 2e-3  # second-order mesh error


# ---------- array interactions beyond the mean field ----------
def array_terms(q):
    q = np.maximum(q, 1e-12)
    decay, gap = np.exp(-2*q), -np.expm1(-2*q)
    log_part = np.log(gap/(2*q))
    p = 2*q*decay/gap
    r = 2*q*q*decay/gap**2
    ix = log_part + p - 1 - r + 0.5
    iz = log_part - p + 1 - r + 0.5
    return ix, iz, np.log(np.tanh(q/2)/(q/2))


number = np.arange(1, 1000001, dtype=float)
sum_error = 0.0
for h_over_S in (0.1, 0.5, 1.5):
    d2 = 4*h_over_S**2
    n2 = number**2
    logs = np.log1p(d2/n2)
    lorentz = 2*d2/(n2 + d2)
    quadrupole = d2*(d2 - n2)/(n2 + d2)**2
    q = 2*np.pi*h_over_S
    ix, iz, i_s = array_terms(q)
    signs = np.where(number % 2 == 0, 1.0, -1.0)
    errors = [np.sum(logs + lorentz - quadrupole) - (ix + 2*q),
              np.sum(logs - lorentz - quadrupole) - iz,
              np.sum(signs*logs) - i_s]
    sum_error = max(sum_error, np.max(np.abs(errors)))
assert sum_error < 1e-4  # truncated tail of the direct sum


# ---------- total energy and its minimum ----------
def energy_parts(density, h, f, interacting, core=1.0):
    per_line = K*b**2*mix*(np.log(h/b) + core)
    if interacting:
        ix, iz, i_s = array_terms(2*np.pi*h*density)
        per_line = per_line + K*(bx**2*ix + bz**2*iz + (1-nu)*bs**2*i_s)
    return M*(f - bx*density)**2*h, 2*density*per_line


def equilibrium(h, f, interacting, core=1.0):
    """Return residual strain and line density at the energy minimum."""
    def total(density):
        return sum(energy_parts(density, h, f, interacting, core))
    grid = np.linspace(0, f/bx, 2001)
    i = int(np.argmin(total(grid)))
    low, high = grid[max(i - 1, 0)], grid[min(i + 1, 2000)]
    best = minimize_scalar(total, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-13}).x
    return f - bx*best, best


def strain_law(h):
    return C*(np.log(h/b) + 1)/h


def critical_thickness(f):
    return -C/f*lambertw(-f*b/(C*np.e), -1).real


def saturated_strain(h, f):
    """Large-thickness limit with interactions, solved for its own spacing."""
    strain = 0.0
    for _ in range(100):
        S = bx/(f - strain)
        bracket = (b**2*mix*np.log(S/(4*np.pi*b)) - bx**2/2
                   + 1.5*bz**2 + (1 - nu)*bs**2*np.log(4))
        strain = K*bracket/(M*bx*h)
    return strain


f0 = misfit(indium)
hc = critical_thickness(f0)
contents = (0.1, 0.2, 0.3)
heights = (10.0, 20.0, 50.0, 100.0, 200.0)
for x in contents:
    f, h_crit = misfit(x), critical_thickness(misfit(x))
    assert abs(equilibrium(thickness, f, False)[0]
               / strain_law(thickness) - 1) < 1e-5
    assert abs(equilibrium(thickness, f, True)[0]
               / saturated_strain(thickness, f) - 1) < 1e-4
    for interacting in (False, True):
        below = equilibrium(0.99*h_crit, f, interacting)[1]
        above = equilibrium(1.01*h_crit, f, interacting)[1]
        assert below < 1e-4*f/bx and above > 1e-3*f/bx
for h in heights:
    alone = equilibrium(h, f0, False)[0]
    assert abs(alone/strain_law(h) - 1) < 1e-5
    assert equilibrium(h, f0, True)[0] < alone

e_iso, rho_iso = equilibrium(thickness, f0, False)
e_arr, rho_arr = equilibrium(thickness, f0, True)

# spacing from counting atomic planes on the two sides of the interface
plane_sub = a_sub/(2*np.sqrt(2))
plane_film = film_lattice(indium)*(1 - e_iso)/(2*np.sqrt(2))
S_count = 1/(1/plane_sub - 1/plane_film)
assert abs(S_count*rho_iso - 1) < 1.5*e_iso

# local exponents from numerical minima at neighbouring thicknesses
step = 1.02


def exponent(interacting):
    up = equilibrium(thickness*step, f0, interacting)[0]
    down = equilibrium(thickness/step, f0, interacting)[0]
    return np.log(up/down)/(2*np.log(step))


slope_iso, slope_arr = exponent(False), exponent(True)
assert abs(slope_iso - (-1 + 1/(np.log(thickness/b) + 1))) < 1e-3
assert abs(slope_arr + 1) < 0.03

# ---------- sizes of neglected effects ----------
core_iso = [equilibrium(thickness, f0, False, c)[0] for c in (0.5, 1.5)]
core_arr = [equilibrium(thickness, f0, True, c)[0] for c in (0.5, 1.5)]
screw_ratio = np.sqrt(c44*(c11 - c12)/2)/mu
b_film = b*film_lattice(indium)/a_sub
film_b_ratio = (b_film*(np.log(thickness/b_film) + 1)
                / (b*(np.log(thickness/b) + 1)))
thermal = indium*(alpha_gaas - alpha_inas)*(growth_T - room_T)
kB = constants.k/constants.e
slowing = glide_barrier/kB*(1/room_T - 1/growth_T)/np.log(10)

print(f"Rough lattice constants GaAs, InAs: {a_sub:.4f}, {a_inas:.4f} nm")
print(f"Rough C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Voigt shear modulus: {mu:.2f} GPa; Poisson ratio: {nu:.4f}")
print(f"Biaxial modulus M: {M:.2f} GPa; line factor K: {K:.3f} GPa")
print(f"Burgers length b: {b:.4f} nm")
print(f"Parts bx, bz, bs: {bx:.4f}, {bz:.4f}, {bs:.4f} nm")
print(f"Factor 1-nu*cos^2(beta): {mix:.4f}; C: {C:.5f} nm")
print(f"Indium fraction: {indium:.2f}; film lattice constant: "
      f"{film_lattice(indium):.4f} nm")
print(f"Misfit: {100*f0:.3f} %; critical thickness: {hc:.2f} nm")
print(f"Example thickness: {thickness:.0f} nm; ln(h/b)+1: "
      f"{np.log(thickness/b)+1:.3f}")
for name, strain, rho, flag in (("isolated", e_iso, rho_iso, False),
                                ("interacting", e_arr, rho_arr, True)):
    elastic, lines = energy_parts(rho, thickness, f0, flag)
    print(f"{name}: residual strain {100*strain:.4f} %, spacing "
          f"{1/rho:.2f} nm, relaxed {100*(1-strain/f0):.1f} %")
    print(f"{name}: elastic {elastic:.4f}, dislocation {lines:.4f} J/m^2")
print(f"Coherent film energy: {M*f0**2*thickness:.4f} J/m^2")
print(f"Fully relaxed spacing bx/f: {bx/f0:.2f} nm")
print(f"Spacing by plane counting, isolated: {S_count:.2f} nm")
print(f"Local exponent isolated, interacting: {slope_iso:.3f}, "
      f"{slope_arr:.3f}")
print("Thickness scan, strain in %, spacing in nm: isolated | interacting")
for h in heights:
    ea, ra = equilibrium(h, f0, False)
    eb, rb = equilibrium(h, f0, True)
    print(f"h={h:.0f} nm: {100*ea:.4f}, {1/ra:.2f} | "
          f"{100*eb:.4f}, {1/rb:.2f}")
print("Indium scan at example thickness, same columns")
for x in contents:
    f = misfit(x)
    ea, ra = equilibrium(thickness, f, False)
    eb, rb = equilibrium(thickness, f, True)
    print(f"x={x:.1f}, f={100*f:.3f} %, hc={critical_thickness(f):.2f} nm: "
          f"{100*ea:.4f}, {1/ra:.2f} | {100*eb:.4f}, {1/rb:.2f}")
print(f"Core constant 0.5 to 1.5, isolated strain: "
      f"{100*core_iso[0]:.4f} to {100*core_iso[1]:.4f} %")
print(f"Core constant 0.5 to 1.5, interacting strain: "
      f"{100*core_arr[0]:.4f} to {100*core_arr[1]:.4f} %")
print(f"Cubic biaxial modulus: {M_cubic:.2f} GPa")
print(f"Strain factor M/M_cubic at fixed line energy: {M/M_cubic:.3f}")
print(f"Cubic/isotropic screw line-energy factor: {screw_ratio:.3f}")
print(f"Strain factor if film Burgers vector is used: {film_b_ratio:.4f}")
print(f"Rough expansion GaAs, InAs: {alpha_gaas*1e6:.1f}, "
      f"{alpha_inas*1e6:.1f} 1e-6/K")
print(f"Added compression, {growth_T:.0f} to {room_T:.0f} K: "
      f"{100*thermal:.4f} %")
print(f"Rough glide barrier: {glide_barrier:.1f} eV; slowing on cooling: "
      f"10^{slowing:.1f}")
print(f"Largest kernel error (finite elements): {kernel_error:.1e}")
print(f"Largest array-sum error: {sum_error:.1e}")
print("all good")
```

Output:

```
Rough lattice constants GaAs, InAs: 0.5653, 0.6058 nm
Rough C11, C12, C44: 119, 54, 59 GPa
Voigt shear modulus: 48.40 GPa; Poisson ratio: 0.2364
Biaxial modulus M: 156.73 GPa; line factor K: 5.044 GPa
Burgers length b: 0.3997 nm
Parts bx, bz, bs: 0.1999, 0.2827, 0.1999 nm
Factor 1-nu*cos^2(beta): 0.9409; C: 0.02421 nm
Indium fraction: 0.20; film lattice constant: 0.5734 nm
Misfit: 1.413 %; critical thickness: 6.49 nm
Example thickness: 100 nm; ln(h/b)+1: 6.522
isolated: residual strain 0.1579 %, spacing 15.93 nm, relaxed 88.8 %
isolated: elastic 0.0391, dislocation 0.6210 J/m^2
interacting: residual strain 0.0488 %, spacing 14.65 nm, relaxed 96.5 %
interacting: elastic 0.0037, dislocation 0.3121 J/m^2
Coherent film energy: 3.1276 J/m^2
Fully relaxed spacing bx/f: 14.15 nm
Spacing by plane counting, isolated: 15.90 nm
Local exponent isolated, interacting: -0.847, -1.018
Thickness scan, strain in %, spacing in nm: isolated | interacting
h=10 nm: 1.0214, 51.09 | 0.7168, 28.72
h=20 nm: 0.5946, 24.43 | 0.2652, 17.42
h=50 nm: 0.2822, 17.68 | 0.0994, 15.22
h=100 nm: 0.1579, 15.93 | 0.0488, 14.65
h=200 nm: 0.0873, 15.08 | 0.0242, 14.39
Indium scan at example thickness, same columns
x=0.1, f=0.711 %, hc=15.95 nm: 0.1579, 36.11 | 0.0670, 31.02
x=0.2, f=1.413 %, hc=6.49 nm: 0.1579, 15.93 | 0.0488, 14.65
x=0.3, f=2.104 %, hc=3.72 nm: 0.1579, 10.27 | 0.0388, 9.68
Core constant 0.5 to 1.5, isolated strain: 0.1458 to 0.1700 %
Core constant 0.5 to 1.5, interacting strain: 0.0365 to 0.0611 %
Cubic biaxial modulus: 123.99 GPa
Strain factor M/M_cubic at fixed line energy: 1.264
Cubic/isotropic screw line-energy factor: 0.905
Strain factor if film Burgers vector is used: 1.0121
Rough expansion GaAs, InAs: 5.7, 4.5 1e-6/K
Added compression, 800 to 300 K: 0.0120 %
Rough glide barrier: 1.5 eV; slowing on cooling: 10^15.7
Largest kernel error (finite elements): 3.7e-06
Largest array-sum error: 3.6e-05
all good
```
